\section*{Why Lognormal Breakdown Lifetimes Cannot Hold at Every Gate Area}

\section{From a test capacitor to a chip}

A gate dielectric is stressed on small capacitors, because they are easy to make and measure in numbers. The product is a chip whose total gate area may be ten thousand times larger, and it must survive until only a tiny fraction of chips has failed. Suppose the capacitor lifetimes follow a lognormal distribution well. It is tempting to describe the chip by a lognormal too, with a shorter median and perhaps another spread. If breakdown is a weakest-link process, this cannot be right: lifetimes that are lognormal at one area are lognormal at no other area.

The weakest-link assumption has three parts. The dielectric can be divided into parts that are statistically identical and equally stressed; the parts fail independently; and the device fails when its first part fails. Let $S_1(t)$ be the probability that one part survives to time $t$. A device of $N$ parts survives only if all of them do, so independence gives
\begin{equation}
S_N(t)=S_1(t)^N .
\end{equation}
If area $A$ contains $m$ parts and area $rA$ contains $n$ parts, then $r=n/m$ and
\begin{equation}
S_{rA}=S_1^{\,n}=\left(S_1^{\,m}\right)^{n/m}=S_A^{\,r}.
\label{eq:scaling}
\end{equation}
With $F=1-S$ the failed fraction and $\Lambda=-\ln S$ the cumulative hazard, the same law reads
\begin{equation}
\Lambda_{rA}=r\Lambda_A,\qquad
\ln\Lambda_{rA}=\ln\Lambda_A+\ln r .
\label{eq:shift}
\end{equation}
A Weibull plot shows $\ln\Lambda=\ln[-\ln(1-F)]$ against $\ln t$. On it, a change of area moves the whole curve vertically by $\ln r$, whatever the lifetime distribution.

\section{Why two areas cannot both be lognormal}

Write $x=\ln t$, with $t$ in seconds. A lognormal lifetime has
\begin{equation}
F_A=\Phi(z),\quad S_A=Q(z)=1-\Phi(z),\quad z=\frac{x-\mu}{\sigma},
\end{equation}
where $\Phi$ is the standard normal distribution function, $e^\mu$ is the median and $\sigma>0$ is the log-spread. Suppose that area $rA$, with $r\neq1$, is lognormal as well, with parameters $\mu'$ and $\sigma'$.

\subsection{The spread cannot change}

If $\sigma'\neq\sigma$, the two distributions have equal values where their normal scores agree:
\begin{align}
\frac{x-\mu}{\sigma}&=\frac{x-\mu'}{\sigma'},\\
\sigma'x-\sigma'\mu&=\sigma x-\sigma\mu',\\
x_*&=\frac{\sigma\mu'-\sigma'\mu}{\sigma-\sigma'} .
\label{eq:cross}
\end{align}
This is a finite time, so the common survival $S$ lies strictly between 0 and 1. Equation~\eqref{eq:scaling} demands $S=S^r$ there. Taking logarithms gives $(r-1)\ln S=0$, which is impossible for $r\ne1$ and $0<S<1$. Physically, a larger device must have more failures than a smaller one at every time, whereas two lognormals of different spread change order at $x_*$. Hence $\sigma'=\sigma$.

\subsection{A shift of the median is not enough}

With equal spreads, $(x-\mu')/\sigma=z+\delta$, where $\delta=(\mu-\mu')/\sigma$. The scaling law then requires
\begin{equation}
\frac{\ln Q(z+\delta)}{\ln Q(z)}=r\qquad\text{for every }z .
\label{eq:ratio}
\end{equation}
The behaviour at large $z$ decides the matter. Let $\varphi(u)=e^{-u^2/2}/\sqrt{2\pi}$, so that $\varphi'=-u\varphi$. For $z>0$, the factor $u/z$ is at least 1 on the range of integration, and
\begin{equation}
Q(z)=\int_z^\infty\varphi\,du\le\int_z^\infty\frac{u}{z}\,\varphi\,du=\frac{\varphi(z)}{z}.
\end{equation}
For a lower bound, note that $d(-\varphi/u)/du=\varphi(1+1/u^2)$. Integrating from $z$ to infinity gives
\begin{equation}
\frac{\varphi(z)}{z}=\int_z^\infty\varphi\left(1+\frac1{u^2}\right)du
\le\left(1+\frac1{z^2}\right)Q(z).
\end{equation}
Together,
\begin{equation}
\frac{z}{1+z^2}\,\varphi(z)\le Q(z)\le\frac{\varphi(z)}{z}.
\label{eq:mills}
\end{equation}
The logarithms of both bounds are $-z^2/2$ plus terms that grow no faster than $\ln z$. Therefore
\begin{equation}
\frac{\ln Q(z+\delta)}{\ln Q(z)}\longrightarrow
\lim_{z\to\infty}\frac{(z+\delta)^2}{z^2}=1 .
\end{equation}
This contradicts Eq.~\eqref{eq:ratio} for $r\neq1$, and the proof is complete. For $\delta=3.81$, the shift that matches the medians in the example below, the computed ratio is 1.86 at $z=10$, 1.08 at $z=100$ and 1.008 at $z=1000$. The required value is $10^4$.

\subsection{What goes wrong physically}

Early and late failures ask for different spreads. While $rF_A\ll1$, failures of the parts simply add:
\begin{equation}
F_{rA}=1-(1-F_A)^r\simeq rF_A .
\end{equation}
Let $v$ be the normal score of the larger device, $F_{rA}=\Phi(v)$. In the far early tail $\ln\Phi(z)\simeq-z^2/2$, so $v^2\simeq z^2-2\ln r$. Since $v$ and $z$ are negative,
\begin{equation}
v\simeq z-\frac{\ln r}{z},\qquad \frac{dv}{dz}\simeq1+\frac{\ln r}{z^2}\to1 .
\end{equation}
In the late tail survival probabilities multiply, and $v^2/2\simeq rz^2/2$, so $v\simeq\sqrt r\,z$. A lognormal would make $v$ a straight line in $z$ with slope $\sigma/\sigma'$. The early tail asks for $\sigma'=\sigma$ and the late tail for $\sigma'=\sigma/\sqrt r$. For $r=10^4$ the computed slope is 1.008 at $z=-35$ and 99.8 at $z=50$, close to the limits 1 and 100.

These tails lie far beyond any measurement. They settle the mathematical question; the size of the error in practice has to be found at accessible percentiles.

\section{Which law keeps its form}

Ask for a distribution in which a change of area alters only the location and scale of $x=\ln t$. Let $0<S<1$ at every finite $x$, let $G(x)=\ln\Lambda(x)$ be strictly increasing, and let the scaling law hold for all $r>0$. If area $rA$ had $S_{rA}(x)=S_A((x-b)/a)$ with $a>0$ and $a\neq1$, the point $x_0=b/(1-a)$ would be mapped to itself. There $S_A^r=S_A$, the contradiction already met. So $a=1$, and a shift remains:
\begin{equation}
G(x+\delta_r)=G(x)+\ln r .
\label{eq:G}
\end{equation}
Applying the shifts for $r$ and $s$ in turn raises $G$ by $\ln r+\ln s=\ln(rs)$. Because $G$ is strictly increasing, this means $\delta_{rs}=\delta_r+\delta_s$, and $\delta_r$ grows with $r$. A monotonic function that is additive in $\ln r$ is proportional to it, so $\delta_r=(\ln r)/\beta$ with $\beta>0$. Setting $x=0$ in Eq.~\eqref{eq:G} and naming $y=(\ln r)/\beta$ gives
\begin{equation}
G(y)=G(0)+\beta y .
\end{equation}
With $\eta=e^{-G(0)/\beta}$ this is the Weibull law,
\begin{equation}
S_A=\exp\left[-\left(\frac t\eta\right)^\beta\right],\qquad
\eta_{rA}=\eta_A\,r^{-1/\beta}.
\label{eq:weibull}
\end{equation}
The second relation follows from $r(t/\eta_A)^\beta=(t/\eta_{rA})^\beta$. Weakest-link scaling alone does not make lifetimes Weibull, and other laws keep their form in a wider sense: in the Gompertz law, $\Lambda=c\,(e^{bt}-1)$, a change of area only multiplies $c$. What singles out the Weibull law here is the demand that area change only the location and scale of $\ln t$.

The lognormal fails this demand because its slope on a Weibull plot varies. From $\Lambda=-\ln Q$ follows $d\Lambda/dz=\varphi/Q$, and $dz/dx=1/\sigma$, so
\begin{equation}
\beta_{\rm loc}=\frac{d\ln\Lambda}{d\ln t}
=\frac{\varphi(z)}{\sigma\,Q(z)\,\Lambda(z)} .
\label{eq:slope}
\end{equation}
Early on, $Q\simeq1$ and $\Lambda\simeq\Phi(z)\simeq\varphi(z)/|z|$, so the slope approaches $|z|/\sigma$. Late, $\varphi/Q\simeq z$ and $\Lambda\simeq z^2/2$, and it approaches $2/(\sigma z)$. A larger device fails earlier and therefore samples a steeper part of the same curve.

\section{How large the error is}

Consider a thin HfO$_2$/SiO$_2$ gate stack with rough, round parameters. A capacitor of $100~\mu{\rm m}^2$ has a median life of 1000~s and $\sigma=1$ at 2.0~V and 398~K. The chip has a total gate area of $0.01~{\rm cm}^2=10^6~\mu{\rm m}^2$, so $r=10^4$. The target is a failed fraction of 100~ppm.

\subsection{The chip distribution}

Let the capacitor be truly lognormal. The chip median is reached when
\begin{equation}
F_A=1-2^{-1/r}\simeq\frac{\ln2}{10^4}=6.9\times10^{-5},
\end{equation}
which is $z=-3.81$ and $t=1000\,e^{-3.81}=22.1$~s. The 16\% and 84\% points, one standard deviation either side of a normal median, fall at 15.9 and 28.4~s. A lognormal would place them at equal logarithmic distances from the median. The actual distances are
\begin{equation}
\ln\frac{22.13}{15.90}=0.331,\qquad \ln\frac{28.38}{22.13}=0.249 .
\end{equation}

The local slope explains both numbers. By Eq.~\eqref{eq:slope} it is 1.15 at the capacitor median and 4.05 at the chip median. If it stayed at 4.05 near the chip median, the two distances would be the changes of $\ln\Lambda$ divided by 4.05. The hazards at the 16\%, 50\% and 84\% points are 0.173, 0.693 and 1.841, so the distances would be $1.389/4.05=0.343$ and $0.977/4.05=0.241$. A Weibull law with this slope would thus be somewhat more asymmetric than the chip distribution. The actual slope is steeper before the median, which shortens the first distance, and gentler after it, which lengthens the second; both changes reduce the asymmetry.

A direct simulation of 4000 chips, each the minimum of $10^4$ independent lognormal parts, tests the scaling. The largest distance between the simulated distribution and Eq.~\eqref{eq:scaling} is 0.009, within the allowance for sampling noise, $2/\sqrt{4000}=0.032$. A lognormal through the chip's 16\% and 50\% points misses by 0.082. This rejects that particular lognormal; the proof above excludes the others.

\subsection{Three forecasts of the 100 ppm life}

\emph{Lognormal at the capacitor.} A chip fraction of $10^{-4}$ corresponds to a capacitor fraction of $10^{-4}/10^4=10^{-8}$. There $z=-5.612$, and $t=1000\,e^{-5.612}=3.65$~s.

\emph{Lognormal at the chip.} The fit through the 16\% and 50\% points has $\sigma'=0.331$. The normal score of $10^{-4}$ is $-3.72$, so $t=22.1\,e^{-0.331\times3.72}=6.5$~s. This is 1.8 times the life that follows from the capacitor law.

\emph{Weibull at the capacitor.} Passing through the capacitor's own 16\% and 50\% points requires $\beta=\ln(0.693/0.173)/\sigma=1.39$ and $\eta=1000/(\ln2)^{1/\beta}=1302$~s. Then $t=1302\,(10^{-4}/10^4)^{1/1.39}=2.3\times10^{-3}$~s, shorter than the capacitor lognormal by a factor of about 1600.

The second forecast also contradicts the first at a definite time. Equation~\eqref{eq:cross} puts the crossing of the two lognormals at 3.4~s. Earlier than that, the fitted chip law predicts fewer failures for the chip than for one of its ten thousand parts. At the crossing both give $6.3\times10^{-9}$, while scaling requires $6.3\times10^{-5}$ for the chip.

Scaling the fitted chip law back to the capacitor is worse. The capacitor median corresponds to a chip survival of $2^{-10000}$, deep in the late tail, and the implied median is about $2\times10^{18}$~s instead of 1000~s. A fit that looks reasonable over the middle of one distribution has no authority there.

\subsection{What it means in volts}

Assume that life varies as $V^{-n}$ with $n=40$, a rough value, and that temperature is unchanged. The voltage for a ten-year life, $3.16\times10^8$~s, at 100~ppm is
\begin{equation}
V_{10}=2.0~{\rm V}\left(\frac{t_{100\,\rm ppm}}{3.16\times10^8~{\rm s}}\right)^{1/n}.
\end{equation}
It is 1.267~V for the capacitor lognormal, 1.285~V for the chip lognormal and 1.053~V for the Weibull law; the third decimal is kept only to show the differences. Refitting a lognormal at the chip area makes the allowed voltage about 0.02~V too high in this example. Extrapolating the Weibull law matched at the capacitor's 16\% and 50\% points to $10^{-8}$ makes it about 0.2~V too low. The size of this error depends on the fit: for many capacitors, maximum likelihood gives $\beta=1/\sigma=1$ and $\eta=1000\,e^{1/2}=1649$~s, and the error grows to about 0.3~V. These errors are measured against the assumed lognormal capacitor. If the capacitor followed instead the Weibull law through the same 16\% and 50\% points, 1.053~V would be the correct value and the capacitor lognormal would be about 0.2~V too high, which is the unsafe direction. For comparison, changing $n$ to 35 or 45 moves the capacitor-lognormal value to 1.19 or 1.33~V.

\section{Where real stacks depart from the model}

The parameters are meant to represent the regime of nanometre-thick HfO$_2$/SiO$_2$ stacks, not a particular process. The lognormal capacitor is a hypothesis examined here, not an observed property of the stack.

Parts of one chip are not fully independent, because they share a film thickness. Suppose life depends on voltage divided by thickness, with the same exponent 40. A 1\% thickness spread between chips then gives a shared log-time spread of $40\times0.01=0.40$. Hold the total capacitor spread at $\sigma=1$, so that the independent part is $\sqrt{1-0.40^2}=0.92$. The chip median rises from 22 to 30~s, but the 100~ppm life changes by only about 0.1\%. A general bound limits any change towards shorter life: the probability of at least one failure never exceeds the sum of the separate probabilities, with or without independence:
\begin{equation}
F_{rA}\le rF_A\qquad(r\text{ an integer}).
\end{equation}
For a given capacitor law, correlation can therefore delay the early chip failures but cannot advance them beyond this bound, which the independent model nearly reaches at 100~ppm. The delay is small here because the shared spread is moderate; with a shared spread of 0.8 and the same capacitor law, the 100~ppm life would rise from 3.7 to 4.6~s.

Correlation also marks the limit of the no-go result. If all variation were shared, every part of a chip would fail at the same time, and one lognormal would hold at every area with no area dependence at all. Exactly lognormal lifetimes at several areas would thus show that the weakest-link assumptions fail, not the mathematics. An acceptable lognormal fit to a few dozen devices does not show this, because the minimum of many independent lognormal parts can pass as lognormal in so small a sample.

Clustered defects act similarly. With a random hazard factor common to each chip, gamma-distributed with mean 1 and variance $1/2$, and with the capacitor law again held fixed, the chip median becomes 23~s and the 100~ppm life is unchanged at the printed precision. A chip 5~K hotter, with an assumed activation energy of 0.7~eV, has its life shortened by a factor of about 1.3.

Extrinsic defects are more dangerous to the target. If their density is $D$ and each causes an early failure, they fail a fraction $1-e^{-DA}\simeq DA$ of chips. A density of $0.01~{\rm cm}^{-2}$ on $0.01~{\rm cm}^2$ uses the entire 100~ppm. On the $100~\mu{\rm m}^2$ capacitor the same density affects one device in $10^8$, so small capacitors would not reveal it. The model also counts the first breakdown as failure; a circuit that tolerates a soft first breakdown lives longer, by an amount not estimated here.

\section{What to do with the data}

One capacitor size is a weak basis for extrapolating to $10^{-8}$. In the example the largest difference between the capacitor lognormal and its matched Weibull law is only 0.097 in failed fraction. Even when a few hundred lifetimes clearly favour one of the two laws, they contain no failures near $10^{-8}$ and cannot show that the law still holds there.

Area is a sharper lever. From capacitor to chip area, the matched Weibull law shortens all percentiles by the same factor, $r^{1/\beta}=757$. The lognormal capacitor law shortens the 1\%, 50\% and 99\% points by 11, 45 and 281. At the median alone the two forecasts differ by a factor of 17.

It is therefore useful to stress at least two clearly different areas at the same voltage and temperature, and to shift each Weibull plot vertically by minus the logarithm of its relative area. Neighbouring areas must be close enough for the shifted curves to overlap. With 200 devices at each area, they typically share a little more than one decade of cumulative hazard at an area ratio of 100, but usually none at $10^4$; intermediate areas are then needed. Even at a ratio of 100 the overlap typically contains only about ten failures of the smaller devices, so the comparison is coarse. If the curves coincide where they overlap, weakest-link scaling is supported within the sampling error, without any choice of distribution. A sufficiently small shared variation can still go unnoticed in samples of this size. If the joint curve is also straight, a Weibull law may be used over the range covered. If it is curved, the measured curve should be carried to the chip area with $S_{rA}=S_A^r$, and no new lognormal should be fitted there. This gives chip fractions only as low as the data reach. Even 200 devices of full chip area typically show their first failure at a few tenths of a percent, so the 100~ppm point still requires extrapolation or larger structures. If the curves do not coincide, shared variation, clustering or unequal stress must be looked for before any area extrapolation.

Large test structures also shorten the extrapolation. The chip's 100~ppm point lies at $10^{-8}$ on the small capacitor, but on an array of $1~{\rm cm}^2$, a hundred chip areas, it lies near 1\% if the parts are independent, and lower if much of the variation is shared across the array. A fraction of 1\% can be reached with a few hundred arrays, provided that they share the chip's process and that their extrinsic failures are identified. Gate leakage sets a further limit. It grows with area, and in the thinnest stacks the current of a 1~cm$^2$ array at the stress voltage can lower the voltage across the dielectric and hide the first breakdown. The array must then be divided into separately measured blocks, and the first block to fail sets the life of the array. Most of the computed values behind the example are listed in the numerical output.

\section*{Computed results}
\begin{verbatim}
test area 100 um2, chip area 0.01 cm2
area ratio r = 10000
test median 1000 s, log-spread sigma 1.00
stress 2.0 V at 398 K
voltage exponent 40, target 100 ppm
simulated chips: 4000, parts in each: 10000
distance, simulation to scaling law: 0.0086
distance, simulation to fitted lognormal: 0.0821
distance allowed for sampling noise: 0.0316
chip 16%, 50%, 84% times: 15.90, 22.13, 28.38 s
chip log-spread from 16-50%: 0.3306
chip log-spread from 50-84%: 0.2487
crossing time of the two lognormals: 3.371 s
failure fraction of both at crossing: 6.262e-09
chip fraction demanded there by scaling: 6.262e-05
equal-sigma shift delta used in tail test: 3.8106
hazard ratio at z = 10: 1.85823
hazard ratio at z = 100: 1.07759
hazard ratio at z = 1000: 1.00764
probit slope of minimum at z = -35: 1.0076
probit slope of minimum at z = +50: 99.847
square root of r: 100.0
local Weibull slope at test median: 1.151
local Weibull slope at chip median: 4.046
fitted Weibull beta 1.3894, scale time 1301.9 s
lognormal test/chip time ratio at 1%: 11.31
lognormal test/chip time ratio at 50%: 45.18
lognormal test/chip time ratio at 99%: 281.47
Weibull test/chip time ratio, all percentiles: 756.8
largest gap, test lognormal to Weibull: 0.0967
sample size where 5% KS distance equals gap: 197
test-area fraction at chip target: 1.000e-08
100 ppm chip life, lognormal at test area: 3.654 s
100 ppm chip life, lognormal at chip area: 6.473 s
100 ppm chip life, Weibull: 2.273e-03 s
life ratio, chip lognormal / test lognormal: 1.772
life ratio, test lognormal / Weibull: 1607
test median implied by chip lognormal: 1.75e+18 s
ten years: 3.1558e+08 s
10-year voltage, lognormal at test area: 1.267 V
10-year voltage, lognormal at chip area: 1.285 V
10-year voltage, Weibull: 1.053 V
test-area lognormal, exponent 35 and 45: 1.187, 1.332 V
thickness spread 1%: shared log-time spread 0.40
shared thickness: chip median 29.66 s, 100 ppm 3.657 s
clustering parameter 2: chip median 23.14 s, 100 ppm 3.654 s
5 K spread, 0.7 eV: log-time shift 0.256
extrinsic density using whole target: 0.0100 per cm2
\end{verbatim}
